# Secondary pyroelectricity: from constant-strain to constant-stress coefficients: verification in Python

```python
# Result under test: p_free = p_clamped + d c alpha  (secondary pyroelectricity)
#   p_free, p_clamped : dD/dT at zero field, at constant stress / constant strain
#   d : dD/dstress, c : stiffness, alpha : thermal expansion (isothermal, fixed field)
#   D : electrode charge per reference area; Voigt shear strains carry a factor 2
# Part A solves a nonlinear free energy without symmetry under several constraints.
# Part B treats a class 3m crystal with rough lithium-niobate-like parameters.
import numpy as np
from scipy.constants import epsilon_0, elementary_charge

# ---------- Part A: simulated measurements on a nonlinear model (reduced units)
rng = np.random.default_rng(4)
A = np.array([[0.6, 0.03, 0.05], [0.03, 0.7, 0.04], [0.05, 0.04, 1.0]])
B = np.array([[1.0, 0.05, 0.02], [0.05, 1.1, 0.03], [0.02, 0.03, 1.0]])
M = 0.3 * rng.normal(size=(6, 6))
C_bare = 3 * np.eye(6) + M @ M.T
Q = 0.15 * rng.uniform(-1, 1, size=(6, 3, 3))
Q = (Q + Q.transpose(0, 2, 1)) / 2
L = rng.uniform(0.1, 0.5, size=6)
T_REF, T_CURIE, ANHARM, HEAT = 1.0, 2.0, 0.2, 5.0


def responses(x):
    """Field, stress and entropy from the free energy; x = (D, strain, T)."""
    D, S, T = x[:3], x[3:9], x[9]
    field = (T - T_CURIE) * A @ D + (D @ B @ D) * (B @ D)
    field = field - 2 * np.einsum('j,jab,b->a', S, Q, D)
    stress = C_bare @ S - np.einsum('a,jab,b->j', D, Q, D)
    stress = stress - (T - T_REF) * L + 3 * ANHARM * S.sum() ** 2
    entropy = -0.5 * D @ A @ D + S @ L + HEAT * (np.log(T) + 1)
    return np.concatenate([field, stress, [entropy]])


def jacobian(fun, x, h=1e-5):
    cols = [(fun(x + h * u) - fun(x - h * u)) / (2 * h) for u in np.eye(len(x))]
    return np.array(cols).T


def equilibrium(hold, target, start):
    """hold[i] True: state variable i is fixed; False: its conjugate is fixed."""
    def residual(x):
        return np.where(hold, x, responses(x)) - target
    x = start.copy()
    for _ in range(40):
        r = residual(x)
        if np.max(np.abs(r)) < 2e-14:
            break
        x = x - np.linalg.solve(jacobian(residual, x), r)
    assert np.max(np.abs(residual(x))) < 1e-12
    return x


def constraint(D_fixed, S_fixed, T_fixed):
    return np.array([D_fixed] * 3 + [S_fixed] * 6 + [T_fixed])


free = constraint(False, False, True)
clamped = constraint(False, True, True)
open_circuit = constraint(True, False, True)
free_adiabatic = constraint(False, False, False)
clamped_adiabatic = constraint(False, True, False)
guess = np.array([0.1, 0.1, 1.0] + [0.0] * 6 + [T_REF])
x0 = equilibrium(free, np.array([0.0] * 9 + [T_REF]), guess)
hessian = jacobian(responses, x0)[:9, :9]
assert np.linalg.eigvalsh((hessian + hessian.T) / 2).min() > 0  # stable state


def slope(hold, slot, h=1e-4):
    """Change of state and of responses per unit change of one control."""
    base = np.where(hold, x0, responses(x0))
    step = h * np.eye(10)[slot]
    hi = equilibrium(hold, base + step, x0)
    lo = equilibrium(hold, base - step, x0)
    return (hi - lo) / (2 * h), (responses(hi) - responses(lo)) / (2 * h)


def close(a, b, tol=1e-6):
    # central differences with step 1e-4 leave errors well below 1e-6
    return np.allclose(a, b, rtol=0, atol=tol)


dx_free, dy_free = slope(free, 9)
dx_cl, dy_cl = slope(clamped, 9)
pf, al, pc = dx_free[:3], dx_free[3:9], dx_cl[:3]
by_stress = np.array([slope(free, k)[0] for k in range(3, 9)]).T
d_m, c_m = by_stress[:3], np.linalg.inv(by_stress[3:9])
sec_m = d_m @ c_m @ al
model_error = np.max(np.abs(pf - pc - sec_m))
assert np.linalg.norm(sec_m) > 1e-3 and close(pf - pc, sec_m)
assert close(dy_cl[3:9], -c_m @ al)               # stress needed to clamp
e_m = np.array([slope(clamped, k)[0][:3] for k in range(3, 9)]).T
assert close(e_m, d_m @ c_m)
by_field = [slope(free, k) for k in range(3)]
assert close([y[9] for _, y in by_field], pf)     # Maxwell relation, free
assert close([slope(clamped, k)[1][9] for k in range(3)], pc)
heat_free, heat_cl = T_REF * dy_free[9], T_REF * dy_cl[9]
assert close(heat_cl, heat_free - T_REF * al @ c_m @ al)
ec_free = [slope(free_adiabatic, k)[0][9] for k in range(3)]
ec_cl = [slope(clamped_adiabatic, k)[0][9] for k in range(3)]
assert close(ec_free, -T_REF * pf / heat_free)
assert close(ec_cl, -T_REF * pc / heat_cl)
ad = np.array([slope(free_adiabatic, k)[0] for k in range(3, 9)]).T
sec_ad = ad[:3] @ np.linalg.inv(ad[3:9]) @ al
g_m = T_REF * al @ c_m @ al / heat_free
assert close(sec_ad, (sec_m - g_m * pf) / (1 - g_m))
eps_m = np.array([x[:3] for x, _ in by_field]).T
al_open = slope(open_circuit, 9)[0][3:9]
assert close(al_open, al - d_m.T @ np.linalg.solve(eps_m, pf))

# ---------- Part B: class 3m crystal, SI units, rough typical parameters
T, heat, density = 300.0, 2.9e6, 4600.0           # K, J/(m3 K), kg/m3
p_free, P_s = -80e-6, 0.70                        # C/(m2 K), C/m2
a1, a3, a_sub = 15e-6, 7e-6, 3e-6                 # 1/K
c11, c12, c13, c33, c14, c44 = np.array([200, 55, 70, 240, 8, 60]) * 1e9
d31, d33, d22, d15 = np.array([-1, 6, 20, 70]) * 1e-12
eps33 = 30 * epsilon_0
c66 = (c11 - c12) / 2
c = np.array([[c11, c12, c13, c14, 0, 0], [c12, c11, c13, -c14, 0, 0],
              [c13, c13, c33, 0, 0, 0], [c14, -c14, 0, c44, 0, 0],
              [0, 0, 0, 0, c44, c14], [0, 0, 0, 0, c14, c66]])
d = np.array([[0, 0, 0, 0, d15, -2 * d22], [-d22, d22, 0, d15, 0, 0],
              [d31, d31, d33, 0, 0, 0]])
alpha = np.array([a1, a1, a3, 0, 0, 0])
assert np.linalg.eigvalsh(c).min() > 0

pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
weight = np.array([1, 1, 1, 2, 2, 2])
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
d_full = (d / weight)[:, index]
c_full = c[index][:, :, index]
a_full = (alpha / weight)[index]


def rotated(R):
    return (np.einsum('ia,jb,kc,abc->ijk', R, R, R, d_full),
            np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, c_full),
            R @ a_full @ R.T)


co, si = np.cos(2 * np.pi / 3), np.sin(2 * np.pi / 3)
threefold = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
for R in (threefold, np.diag([-1.0, 1.0, 1.0])):  # operations of class 3m
    for new, old in zip(rotated(R), (d_full, c_full, a_full)):
        assert np.allclose(new, old, rtol=0, atol=1e-12 * np.abs(old).max())

e = d @ c
e31, e33 = d31 * (c11 + c12) + d33 * c13, 2 * d31 * c13 + d33 * c33
p_sec = 2 * e31 * a1 + e33 * a3
R = np.linalg.qr(rng.normal(size=(3, 3)))[0]      # arbitrary new axes
d_r, c_r, a_r = rotated(R)
full_sum = np.einsum('ijk,jklm,lm->i', d_r, c_r, a_r)
d_v = np.array([[w * d_r[i][q] for q, w in zip(pairs, weight)] for i in range(3)])
c_v = np.array([[c_r[q + r] for r in pairs] for q in pairs])
a_v = np.array([w * a_r[q] for q, w in zip(pairs, weight)])
assert np.allclose(full_sum, R @ [0, 0, p_sec], rtol=0, atol=1e-15)
assert np.allclose(d_v @ c_v @ a_v, full_sum, rtol=0, atol=1e-15)
p_clamped = p_free - p_sec


def in_plane_held(a_imposed):
    """In-plane strain imposed, normal and out-of-plane shear stresses zero."""
    strain = np.array([a_imposed, a_imposed, 0, 0, 0, 0])
    loose, held = [2, 3, 4], [0, 1, 5]
    load = c[np.ix_(loose, held)] @ (strain - alpha)[held]
    strain[loose] = alpha[loose] - np.linalg.solve(c[np.ix_(loose, loose)], load)
    return p_clamped + e[2] @ strain, strain[2]


e31_eff = e31 - e33 * c13 / c33
p_side, normal_side = in_plane_held(0.0)
p_bonded, normal_bonded = in_plane_held(a_sub)
for value, a_imposed in ((p_side, 0.0), (p_bonded, a_sub)):
    assert np.isclose(value, p_free + 2 * e31_eff * (a_imposed - a1), rtol=1e-10)
assert p_side > p_free > p_clamped                # side clamping lies outside

# Point charges +q, -q in a warming cell: dipole per volume against the charge
# induced on short-circuited electrodes (q times height over plate distance).
a0, h0 = 5e-10, 14e-10
q = 6 * elementary_charge
frac0 = P_s * a0 ** 2 / q


def cell(dT):
    a, h = a0 * (1 + a1 * dT), h0 * (1 + a3 * dT)
    z = np.array([0.1, 0.1 + frac0 * (1 + p_free / P_s * dT)]) * h
    charge = np.array([-q, q])
    return charge @ z / (a * a * h), charge @ (z / h) / a0 ** 2


hot, cold = np.array(cell(0.1)), np.array(cell(-0.1))
slope_true, slope_electrode = (hot - cold) / 0.2
assert np.isclose(slope_electrode, p_free, rtol=1e-6)
assert np.isclose(slope_true, p_free - 2 * a1 * P_s, rtol=1e-6)
sec_true = slope_true - p_clamped

# Electrocaloric change and sizes of neglected effects
E = 5e6                                          # V/m, along the polarization
stiff_heat = T * alpha @ c @ alpha
g = stiff_heat / heat
dT_free = -T * p_free * E / heat
dT_clamped = -T * p_clamped * E / (heat - stiff_heat)
sec_adiabatic = (p_sec - g * p_free) / (1 - g)
alpha_open = alpha - d[2] * p_free / eps33
sec_open = e[2] @ alpha_open
field_per_K = -p_free / eps33
air, coercive = 3e6, 2e7                          # V/m, rough; air value for centimetre gaps
eps_temp = 1e-3                                  # 1/K, rough relative slope
field_term = 0.5 * eps_temp * eps33 * E / abs(p_free)
thick, width = 0.5e-3, 10e-3                      # m
t_thick = thick / np.sqrt(c33 / density)
t_width = width / np.sqrt(c11 / density)

u = 1e6
pu = "uC/(m2 K)"
print("MODEL TEST (reduced units)")
print("free minus clamped p:", np.round(pf - pc, 6))
print("d c alpha           :", np.round(sec_m, 6))
print(f"largest difference: {model_error:.1e}")
print("INPUTS (rough, lithium-niobate-like)")
print(f"T = {T:.0f} K, heat capacity = {heat/1e6:.2f} MJ/(m3 K)")
print(f"density = {density:.0f} kg/m3, P_s = {P_s:.2f} C/m2")
print(f"free p = {p_free*u:.1f} {pu}, eps33/eps0 = {eps33/epsilon_0:.0f}")
print(f"alpha1, alpha3, substrate = {a1*u:.1f}, {a3*u:.1f}, {a_sub*u:.1f} 1e-6/K")
print("c11 c12 c13 c33 c14 c44 =",
      *[f"{v/1e9:.0f}" for v in (c11, c12, c13, c33, c14, c44)], "GPa")
print("d31 d33 d22 d15 =", *[f"{v*1e12:.0f}" for v in (d31, d33, d22, d15)], "pC/N")
print("SECONDARY COEFFICIENT")
print(f"e31 = {e31:.3f} C/m2, e33 = {e33:.3f} C/m2")
print(f"clamping stress 1, 3 = {-(c@alpha)[0]/1e6:.3f}, {-(c@alpha)[2]/1e6:.3f} MPa/K")
print(f"2 e31 alpha1 = {2*e31*a1*u:.2f} {pu}")
print(f"e33 alpha3 = {e33*a3*u:.2f} {pu}")
print(f"secondary p = {p_sec*u:.2f} {pu} = {p_sec*1e5:.3f} nC/(cm2 K)")
print(f"primary p = {p_clamped*u:.2f} {pu} = {p_clamped*1e5:.3f} nC/(cm2 K)")
print(f"secondary/|free p| = {100*p_sec/abs(p_free):.1f} %")
print("PARTIAL CLAMPING")
print(f"effective e31 = {e31_eff:.3f} C/m2")
print(f"sideways clamped p = {p_side*u:.2f} {pu}")
print(f"its normal expansion = {normal_side*u:.2f} 1e-6/K")
print(f"bonded to substrate p = {p_bonded*u:.2f} {pu}")
print(f"its normal expansion = {normal_bonded*u:.2f} 1e-6/K")
print(f"plate thickness, width = {thick*1e3:.1f}, {width*1e3:.0f} mm")
print(f"sound transit, thickness = {t_thick*1e9:.0f} ns")
print(f"sound transit, width = {t_width*1e6:.2f} us")
print("ELECTROCALORIC CHANGE")
print(f"field = {E/1e5:.0f} kV/cm along P_s")
print(f"free dT = {dT_free*1e3:.1f} mK, clamped dT = {dT_clamped*1e3:.1f} mK")
print(f"T alpha c alpha / C = {100*g:.2f} %")
print(f"field-dependent part of p, mean from zero to full field (slope {eps_temp:.0e} /K) = {100*field_term:.2f} %")
print("WRONG OR CHANGED CONDITIONS")
print(f"secondary with adiabatic d, c = {sec_adiabatic*u:.2f} {pu}")
print(f"open-circuit alpha1, alpha3 = {alpha_open[0]*u:.2f}, {alpha_open[2]*u:.2f} 1e-6/K")
print(f"secondary with open-circuit alpha = {sec_open*u:.2f} {pu}")
print(f"2 alpha1 P_s = {2*a1*P_s*u:.2f} {pu}")
print(f"slope of cell dipole per volume (branch P = P_s) = {slope_true*u:.2f} {pu}")
print(f"its secondary part = {sec_true*u:.2f} {pu}")
print(f"open-circuit field = {field_per_K/1e5:.2f} kV/cm per K")
print(f"air breakdown (centimetre gap) {air/1e5:.0f} kV/cm reached after {air/field_per_K:.1f} K")
print(f"coercive {coercive/1e5:.0f} kV/cm reached after {coercive/field_per_K:.0f} K")
print("tests ok")
```

Printed output:

```
MODEL TEST (reduced units)
free minus clamped p: [ 0.015766  0.108451 -0.047071]
d c alpha           : [ 0.015766  0.108451 -0.047071]
largest difference: 8.7e-11
INPUTS (rough, lithium-niobate-like)
T = 300 K, heat capacity = 2.90 MJ/(m3 K)
density = 4600 kg/m3, P_s = 0.70 C/m2
free p = -80.0 uC/(m2 K), eps33/eps0 = 30
alpha1, alpha3, substrate = 15.0, 7.0, 3.0 1e-6/K
c11 c12 c13 c33 c14 c44 = 200 55 70 240 8 60 GPa
d31 d33 d22 d15 = -1 6 20 70 pC/N
SECONDARY COEFFICIENT
e31 = 0.165 C/m2, e33 = 1.300 C/m2
clamping stress 1, 3 = -4.315, -3.780 MPa/K
2 e31 alpha1 = 4.95 uC/(m2 K)
e33 alpha3 = 9.10 uC/(m2 K)
secondary p = 14.05 uC/(m2 K) = 1.405 nC/(cm2 K)
primary p = -94.05 uC/(m2 K) = -9.405 nC/(cm2 K)
secondary/|free p| = 17.6 %
PARTIAL CLAMPING
effective e31 = -0.214 C/m2
sideways clamped p = -73.58 uC/(m2 K)
its normal expansion = 15.75 1e-6/K
bonded to substrate p = -74.86 uC/(m2 K)
its normal expansion = 14.00 1e-6/K
plate thickness, width = 0.5, 10 mm
sound transit, thickness = 69 ns
sound transit, width = 1.52 us
ELECTROCALORIC CHANGE
field = 50 kV/cm along P_s
free dT = 41.4 mK, clamped dT = 49.4 mK
T alpha c alpha / C = 1.61 %
field-dependent part of p, mean from zero to full field (slope 1e-03 /K) = 0.83 %
WRONG OR CHANGED CONDITIONS
secondary with adiabatic d, c = 15.59 uC/(m2 K)
open-circuit alpha1, alpha3 = 14.70, 8.81 1e-6/K
secondary with open-circuit alpha = 16.30 uC/(m2 K)
2 alpha1 P_s = 21.00 uC/(m2 K)
slope of cell dipole per volume (branch P = P_s) = -101.00 uC/(m2 K)
its secondary part = -6.95 uC/(m2 K)
open-circuit field = 3.01 kV/cm per K
air breakdown (centimetre gap) 30 kV/cm reached after 10.0 K
coercive 200 kV/cm reached after 66 K
tests ok
```
